**Linear low-energy transmission of a rectangular barrier**

For a barrier of height $V_0$ and width $d$ between identical leads, the exact transmission is $T=aE(1+cE+\dots)$ with $a=4\mu/(V_0\sinh^2\kappa_0d)$, whereas the bare WKB exponential tends to the constant $e^{-2\kappa_0d}$. Here $E$ is the incident energy, $\mu$ the barrier-to-lead mass ratio, $\kappa_0$ the decay constant at $E=0$, and $c$ the first correction coefficient. The program integrates the Schrödinger equation by a Runge–Kutta method and asserts agreement with the closed transmission formula, the coefficients $a$ and $c$, and the split into entrance density, decay and exit factor. It also asserts a linear law for a smooth barrier, a square-root law when the exit band edge is lower, and near-unit transmission for a well with a zero-energy resonance. For a 2 nm oxide between non-degenerate silicon leads at 300 K, the output shows the bare exponential overestimating the thermal mean transmission by a factor of 15 for electrons in the two valleys with normal mass $0.9\,m_0$. For the four valleys with normal mass $0.19\,m_0$, which carry most of the incident flux, the factor is only about 3.4. Further printed factors estimate the effects of bias, image forces, transverse motion, oxide thickness and two-band dispersion. Those for image forces depend strongly on the arbitrary 0.1 nm distance from each interface within which the image energy is held constant.

## Check in Python

```python
"""
Result under test: for a rectangular barrier between identical leads the exact
transmission vanishes linearly with incident energy E,
    T = a E (1 + c E + ...),   a = 4 mu / (V0 sinh^2(kappa0 d)),
    c = (kappa0 d coth(kappa0 d) + 1 - 2 mu) / V0 - a,
while the bare WKB exponential exp(-2 kappa d) tends to a nonzero constant.
V0: barrier height, d: width, mu: barrier mass / lead mass,
kappa0: decay constant at E = 0. Energies in eV, lengths in nm, masses in m0.
The independent road is Runge-Kutta integration of the Schroedinger equation
with psi and psi'/mass continuous.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m0), eV nm^2
G = sc.e / (8 * np.pi * sc.epsilon_0) * 1e9      # e^2/(8 pi eps0), eV nm
V0, D, MB, ML, MT = 3.1, 2.0, 0.4, 0.9, 0.19
TEMP = 300.0
KT = sc.k * TEMP / sc.e
MU = MB / ML
KAPPA0 = np.sqrt(MB * V0 / C)


def scatter(energy, segments, lead_mass=ML, drop=0.0):
    """Transmission and entrance density (unit incident density).

    segments: (x_left, x_right, mass, potential(x), steps), left to right;
    drop: how far the exit band edge lies below the entrance band edge."""
    e = np.atleast_1d(np.asarray(energy, dtype=float))
    k_in = np.sqrt(lead_mass * e / C)
    k_out = np.sqrt(lead_mass * (e + drop) / C)
    psi = np.ones(e.size, dtype=complex)
    phi = 1j * k_out / lead_mass                 # phi = psi'/mass
    for left, right, m, potential, steps in reversed(segments):
        h = (left - right) / steps
        x = np.linspace(right, left, 2 * steps + 1)
        w = (potential(x)[:, None] - e[None, :]) / C
        for j in range(steps):
            w0, w1, w2 = w[2 * j], w[2 * j + 1], w[2 * j + 2]
            p1, f1 = m * phi, w0 * psi
            p2, f2 = m * (phi + h / 2 * f1), w1 * (psi + h / 2 * p1)
            p3, f3 = m * (phi + h / 2 * f2), w1 * (psi + h / 2 * p2)
            p4, f4 = m * (phi + h * f3), w2 * (psi + h * p3)
            psi = psi + h / 6 * (p1 + 2 * p2 + 2 * p3 + p4)
            phi = phi + h / 6 * (f1 + 2 * f2 + 2 * f3 + f4)
    incident = (psi + lead_mass * phi / (1j * k_in)) / 2
    return k_out / k_in / abs(incident)**2, abs(psi / incident)**2


def flat(height=V0, width=D):
    return [(0.0, width, MB, lambda x: np.full(x.shape, height), 2000)]


def exact_t(e, height=V0, width=D):
    rho = np.sqrt(MU * e / (height - e))
    kappa = np.sqrt(MB * (height - e) / C)
    return 1 / (1 + 0.25 * (rho + 1 / rho)**2 * np.sinh(kappa * width)**2)


def bare(e):
    return np.exp(-2 * D * np.sqrt(MB * (V0 - e) / C))


def coefficients(width):
    kd = KAPPA0 * width
    a = 4 * MU / (V0 * np.sinh(kd)**2)
    return a, (kd / np.tanh(kd) + 1 - 2 * MU) / V0 - a


def log_slope(segments, **options):
    e = np.array([1e-7, 4e-7])
    t = scatter(e, segments, **options)[0]
    return np.log(t[1] / t[0]) / np.log(4.0)


# Closed transmission against the integrated wave equation
grid = np.array([1e-6, 1e-3, 0.03, 0.3, 1.0, 2.5])
for width in (0.3, D):
    assert np.allclose(scatter(grid, flat(width=width))[0],
                       exact_t(grid, width=width), rtol=1e-6, atol=0)

# Linear law and its first correction, for a thin and an opaque barrier
for width in (0.3, D):
    a, c = coefficients(width)
    e = np.array([1e-4, 2e-4])
    q = (scatter(e, flat(width=width))[0] / (a * e) - 1) / e
    assert abs((2 * q[0] - q[1]) / c - 1) < 1e-3   # e^2 remainder only
A, CORR = coefficients(D)
slope_flat = log_slope(flat())
assert abs(slope_flat - 1) < 1e-4
tiny = 1e-5
assert abs(scatter(tiny, flat())[0][0] / bare(tiny)
           / (16 * MU * tiny / V0) - 1) < 1e-3

# Cause: entrance density times decay times exit factor
t_num, edge_num = scatter(grid[:5], flat())
rho2 = MU * grid[:5] / (V0 - grid[:5])
edge = 4 * rho2 / (1 + rho2)
assert np.allclose(edge_num, edge, rtol=1e-5, atol=0)
assert np.allclose(t_num, edge_num * bare(grid[:5]) * 4 / (1 + rho2),
                   rtol=1e-5, atol=0)

# Lower exit band: square-root law, flat-topped and tilted barriers
BIAS = 0.1
ratio_k = np.sqrt((grid[:5] + BIAS) / grid[:5])
step_t = ratio_k * edge * bare(grid[:5]) * 4 / (1 + rho2 * ratio_k**2)
assert np.allclose(scatter(grid[:5], flat(), drop=BIAS)[0], step_t,
                   rtol=1e-5, atol=0)
tilted = [(0.0, D, MB, lambda x: V0 - BIAS * x / D, 2000)]
slope_bias = log_slope(tilted, drop=BIAS)
assert abs(log_slope(flat(), drop=BIAS) - 0.5) < 1e-4
assert abs(slope_bias - 0.5) < 1e-4

# Smooth barrier: linear at low energy, exponential good at V0/3
WS = 8.0
smooth = [(0.0, WS, MB, lambda x: V0 * np.sin(np.pi * x / WS)**2, 6000)]
slope_smooth = log_slope(smooth, lead_mass=MB)
assert abs(slope_smooth - 1) < 1e-3
turn = WS / np.pi * np.arcsin(np.sqrt(1 / 3))
action = quad(lambda x: np.sqrt(max(
    MB * V0 * (np.sin(np.pi * x / WS)**2 - 1 / 3) / C, 0)), turn, WS - turn)[0]
smooth_ratio = scatter(V0 / 3, smooth, lead_mass=MB)[0][0] / np.exp(-2 * action)
assert abs(smooth_ratio - 1) < 0.1                 # leading-order WKB

# Exception: a well with a zero-energy resonance transmits fully
well_depth = C * np.pi**2 / (MB * D**2)
t_well = scatter(1e-6, flat(height=-well_depth))[0][0]
assert abs(t_well - 1) < 1e-3

# Energy at which the bare exponential happens to be right
S = 7 - 4 * np.sqrt(3)
e_cross = V0 * S / (MU + S)
root = brentq(lambda e: np.log(scatter(e, flat())[0][0] / bare(e)), 0.1, 1.0)
assert abs(root / e_cross - 1) < 1e-5

# Average over Maxwell-Boltzmann incident flux, E = kT u^2
nodes, weights = np.polynomial.legendre.leggauss(60)
u = 3 * (nodes + 1)
e_th = KT * u**2
w_th = 3 * weights * 2 * u * np.exp(-u**2)
assert abs(w_th.sum() - 1) < 1e-8
mean_t = w_th @ scatter(e_th, flat())[0]
mean_quad = quad(lambda y: np.exp(-y) * exact_t(KT * y) / A,
                 0, 36, epsabs=1e-11, limit=200)[0] * A
assert abs(mean_t / mean_quad - 1) < 1e-6
assert abs(mean_t / (A * KT * (1 + 2 * CORR * KT)) - 1) < 0.05  # next order
mean_bare = w_th @ bare(e_th)
mean_bias = w_th @ scatter(e_th, tilted, drop=BIAS)[0]

# Image energies: fast electron in oxide, slow electron in silicon
EPS_SI, EPS_FAST, EPS_SLOW = 11.7, 2.1, 3.9
CAP, REACH = 0.1, 12.0
ORDER = np.arange(40)[:, None]


def image_oxide(x):
    x = np.clip(x, CAP, D - CAP)
    lam = (EPS_FAST - EPS_SI) / (EPS_FAST + EPS_SI)
    odd = lam**(2 * ORDER + 1) * (1 / (2 * x + 2 * ORDER * D)
                                  + 1 / (2 * (D - x) + 2 * ORDER * D))
    even = lam**(2 * ORDER[1:]) / (ORDER[1:] * D)
    return G / EPS_FAST * (odd.sum(axis=0) + even.sum())


def image_lead(s):
    s = np.maximum(s, CAP)
    beta = (EPS_SI - EPS_SLOW) / (EPS_SI + EPS_SLOW)
    terms = beta**(2 * ORDER + 1) * (1 / (2 * s + 2 * ORDER * D)
                                     - 1 / (2 * s + 2 * (ORDER + 1) * D))
    return G / EPS_SI * terms.sum(axis=0)


def oxide_mode(q, x):
    """Induced potential at the charge from matching at both interfaces."""
    dif, tot, f = EPS_FAST - EPS_SI, EPS_FAST + EPS_SI, np.exp(-q * D)
    left, right = np.exp(-q * x), np.exp(-q * (D - x))
    sol = np.linalg.solve([[dif * f, -tot], [tot, -dif * f]],
                          [-dif * left, dif * right])
    return sol[0] * right + sol[1] * left


def lead_mode(q, s):
    f, g = np.exp(-q * D), np.exp(-q * s)
    matrix = [[1, -1, -f, 0],
              [EPS_SI, EPS_SLOW, -EPS_SLOW * f, 0],
              [0, f, 1, -1],
              [0, -EPS_SLOW * f, EPS_SLOW, EPS_SI]]
    return np.linalg.solve(matrix, [-g, EPS_SI * g, 0, 0])[0] * g


mid_image = image_oxide(np.array([D / 2]))[0]
lead_image = image_lead(np.array([1.0]))[0]
assert abs(G / EPS_FAST * quad(oxide_mode, 0, 30, args=(D / 2,))[0]
           / mid_image - 1) < 1e-6
assert abs(G / EPS_SI * quad(lead_mode, 0, 30, args=(1.0,))[0]
           / lead_image - 1) < 1e-6
oxide_seg = (0.0, D, MB, lambda x: V0 + image_oxide(x), 2000)
both_segs = [(-REACH, 0.0, ML, lambda x: image_lead(-x), 3000), oxide_seg,
             (D, D + REACH, ML, lambda x: image_lead(x - D), 3000)]
mean_image_oxide = w_th @ scatter(e_th, [oxide_seg])[0]
mean_image_both = w_th @ scatter(e_th, both_segs)[0]

# Two-band oxide dispersion, checked as an eigenvalue at imaginary wavevector
GAP = 9.0
kappa_two = KAPPA0 * np.sqrt(1 - V0 / GAP)
coupling = 1j * kappa_two * np.sqrt(C * GAP / MB)
levels = np.linalg.eigvals(np.array([[0, coupling], [coupling, -GAP]]))
assert min(abs(levels + V0)) < 1e-9
two_band = np.exp(2 * D * (KAPPA0 - kappa_two))

# Transverse motion, thickness, degeneracy
v_transverse = V0 - KT * (1 - MT / MB)
transverse = exact_t(KT, height=v_transverse) / exact_t(KT)
thinner = exact_t(KT, width=D - 0.1) / exact_t(KT)
DOPING = 1e17


def axis_integral(m):
    return quad(lambda k: np.exp(-C * k * k / (m * KT)), -15, 15,
                points=[0.0], limit=200)[0]


n_c = 12 / (2 * np.pi)**3 * axis_integral(ML) * axis_integral(MT)**2 * 1e21

print(f"barrier height V0 = {V0:.2f} eV; width d = {D:.2f} nm")
print(f"oxide mass = {MB:.2f} m0; normal lead mass = {ML:.2f} m0")
print(f"mass ratio mu = {MU:.4f}")
print(f"hbar^2/(2 m0) = {C:.6f} eV nm^2")
print(f"temperature = {TEMP:.0f} K; kT = {KT*1e3:.2f} meV")
print(f"kappa0 = {KAPPA0:.4f} 1/nm; kappa0 d = {KAPPA0*D:.3f}")
print(f"linear coefficient a = {A:.4e} 1/eV")
print(f"correction coefficient c = {CORR:.3f} 1/eV")
print(f"bare exponential at E = 0: {bare(0.0):.4e}")
print("E (meV), exact T, linear aE, bare exponential, exact/bare:")
for e in (0.001, 0.01, KT, 0.1, 0.3):
    print(f"  {e*1e3:7.2f} {exact_t(e):.3e} {A*e:.3e} {bare(e):.3e}"
          f" {exact_t(e)/bare(e):.5f}")
r2 = MU * KT / (V0 - KT)
print(f"entrance density factor at E = kT: {4*r2/(1+r2):.5f}")
print(f"exit factor at E = kT: {4/(1+r2):.4f}")
print(f"crossing energy = {e_cross:.4f} eV (numerical {root:.4f} eV)")
print(f"log slope, identical leads: {slope_flat:.5f}")
print(f"log slope, {BIAS:.1f} V bias: {slope_bias:.5f}")
print(f"log slope, smooth {WS:.0f} nm barrier: {slope_smooth:.5f}")
print(f"smooth barrier, exact/WKB at V0/3: {smooth_ratio:.4f}")
print(f"resonant well: depth {well_depth:.4f} eV, T(1 ueV) = {t_well:.6f}")
print(f"thermal mean of exact T = {mean_t:.4e}")
print(f"linear estimate a kT = {A*KT:.4e}")
print(f"thermal mean of bare exponential = {mean_bare:.4e}")
print(f"bare/exact thermal mean = {mean_bare/mean_t:.2f}")
print("Neglected effects (factors multiply the exact value):")
print(f"bias {BIAS:.1f} V: field = {BIAS/D*10:.2f} MV/cm")
print(f"bias, thermal mean factor = {mean_bias/mean_t:.3f}")
print(f"permittivities: Si {EPS_SI}, oxide fast {EPS_FAST}, slow {EPS_SLOW}")
print(f"image energy, oxide centre = {mid_image*1e3:.1f} meV")
print(f"image energy, 1 nm inside lead = {lead_image*1e3:.1f} meV")
print(f"oxide images, thermal mean factor = {mean_image_oxide/mean_t:.3f}")
print(f"oxide and lead images, factor = {mean_image_both/mean_t:.3f}")
print(f"transverse mass = {MT:.2f} m0; energy kT factor = {transverse:.3f}")
print(f"oxide thinner by 0.1 nm, factor = {thinner:.3f}")
print(f"two-band oxide, gap {GAP:.1f} eV, exponential factor = {two_band:.1f}")
print(f"lead doping = {DOPING:.1e} cm^-3; Nc = {n_c:.2e} cm^-3")
print(f"doping/Nc = {DOPING/n_c:.5f}")
print(f"Boltzmann factor at barrier top = {np.exp(-V0/KT):.2e}")
print("done: every assertion held")
```

Output:

```
barrier height V0 = 3.10 eV; width d = 2.00 nm
oxide mass = 0.40 m0; normal lead mass = 0.90 m0
mass ratio mu = 0.4444
hbar^2/(2 m0) = 0.038100 eV nm^2
temperature = 300 K; kT = 25.85 meV
kappa0 = 5.7049 1/nm; kappa0 d = 11.410
linear coefficient a = 2.8192e-10 1/eV
correction coefficient c = 3.716 1/eV
bare exponential at E = 0: 1.2290e-10
E (meV), exact T, linear aE, bare exponential, exact/bare:
     1.00 2.830e-13 2.819e-13 1.234e-10 0.00229
    10.00 2.926e-12 2.819e-12 1.275e-10 0.02295
    25.85 8.025e-12 7.288e-12 1.352e-10 0.05936
   100.00 4.100e-11 2.819e-11 1.781e-10 0.23017
   300.00 2.647e-10 8.457e-11 3.813e-10 0.69421
entrance density factor at E = kT: 0.01489
exit factor at E = kT: 3.9851
crossing energy = 0.4311 eV (numerical 0.4311 eV)
log slope, identical leads: 1.00000
log slope, 0.1 V bias: 0.50000
log slope, smooth 8 nm barrier: 1.00000
smooth barrier, exact/WKB at V0/3: 1.0788
resonant well: depth 0.2350 eV, T(1 ueV) = 0.999994
thermal mean of exact T = 8.9321e-12
linear estimate a kT = 7.2881e-12
thermal mean of bare exponential = 1.3589e-10
bare/exact thermal mean = 15.21
Neglected effects (factors multiply the exact value):
bias 0.1 V: field = 0.50 MV/cm
bias, thermal mean factor = 2.374
permittivities: Si 11.7, oxide fast 2.1, slow 3.9
image energy, oxide centre = -181.0 meV
image energy, 1 nm inside lead = 10.8 meV
oxide images, thermal mean factor = 7.823
oxide and lead images, factor = 2.428
transverse mass = 0.19 m0; energy kT factor = 1.056
oxide thinner by 0.1 nm, factor = 3.115
two-band oxide, gap 9.0 eV, exponential factor = 77.0
lead doping = 1.0e+17 cm^-3; Nc = 2.71e+19 cm^-3
doping/Nc = 0.00368
Boltzmann factor at barrier top = 8.36e-53
done: every assertion held
```
